# Partial-wave convergence of helium's second-order 1/Z energy, derived two ways: verification in Python

```python
# Partial-wave law for the second-order 1/Z energy of the two-electron ground state.
# Scaled atomic units: H0 = sum(-lap/2 - 1/r), Psi0 = exp(-r1-r2)/pi, E0 = -1, E1 = 5/8,
# E2 = sum_l E_l, lam = l + 1/2, E2(L) = sum_{l<=L} E_l, X = L + 1.  Under test:
#   E_l = -(45/256) lam^-4 + (225/1024) lam^-6 + O(lam^-8),
#   a+b-cbar <= E_l <= a+b, with phi = r12 Psi0/2, (H0-E0) phi = (-1/r12 + U) Psi0,
#   a = <v_l Psi0|phi_l>, b = <phi_l|U_l Psi0>, cbar = <U_l Psi0|1/W|U_l Psi0>,
#   W = (l(l+1)-1)(1/r1^2+1/r2^2)/2, v_l, w_l, U_l = Legendre coefficients of 1/r12, r12, U,
#   E2 - E2(L) = -(15/256) X^-3 + (75/1024) X^-5 + O(X^-7), and extrapolation errors.
# Reference values: minimisation of the Hylleraas functional with Psi1 = F Psi0.
import numpy as np
import sympy as sp
from scipy.special import roots_genlaguerre, eval_genlaguerre, eval_jacobi, eval_legendre
from scipy.linalg import cho_factor, cho_solve, eigh
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.constants import physical_constants as pc

EV = pc['Hartree energy in eV'][0]
MEV = 1000 * EV
A0 = pc['Bohr radius'][0] * 1e10
LMAX, E1 = 24, 5 / 8

def gauss01(n):
    x, w = np.polynomial.legendre.leggauss(n)
    return (x + 1) / 2, w / 2

def lag(n, al, z):
    return eval_genlaguerre(n, al, z), (-eval_genlaguerre(n - 1, al + 1, z) if n else 0 * z)

def jac(m, be, t):  # Jacobi P_m^(0,be)(2t-1) and its t derivative
    d = (m + be + 1) * eval_jacobi(m - 1, 1, be + 1, 2 * t - 1) if m else 0 * t
    return eval_jacobi(m, 0, be, 2 * t - 1), d

def minimise(nrad, aff, afd, add, s4, s5, drop_constant):
    z, w = roots_genlaguerre(nrad + 6, 3)
    s, w = z / 2, w / 16                      # weight s^3 exp(-2s), s = r1 + r2
    R = np.array([lag(n, 4, z)[0] for n in range(nrad)])
    D = 2 * np.array([lag(n, 4, z)[1] for n in range(nrad)])
    cross = np.kron((D * w * s) @ R.T, afd)
    A = np.kron((D * w * s**2) @ D.T, aff) + cross + cross.T + np.kron((R * w) @ R.T, add)
    b = np.kron(R @ (w * s), s4) + np.kron(R @ (w * s**2), s5)
    k = 1 if drop_constant else 0
    A, b = A[k:, k:], b[k:]
    sc = 1 / np.sqrt(np.diag(A))
    c = -sc * cho_solve(cho_factor(A * np.outer(sc, sc)), b * sc)
    return b @ c, c

tg, tw = gauss01(160)

def partial_wave(l, nrad=30, nt=24):
    t, w = tg, tw * tg**2 / (1 + tg)**6
    P = np.array([jac(m, 2 * l + 2, t)[0] for m in range(nt)])
    dP = np.array([jac(m, 2 * l + 2, t)[1] for m in range(nt)])
    f, d = t**l * P, l * t**(l - 1.0) * P + t**l * dP
    add = 0.5 * ((d * w * (1 + t*t) * (1 + t)**2) @ d.T
                 + l * (l + 1) * (f * w * (1 + t)**2 * (1 + t**-2)) @ f.T)
    e, c = minimise(nrad, (f * w) @ f.T, 0.5 * (f * w * (1 - t*t)) @ d.T, add,
                    f @ (w * t**l * (1 + t)), -(E1 if l == 0 else 0) * (f @ w), l == 0)
    F11 = None
    if l:  # F_l at r1 = r2 = 1, where every Jacobi function equals 1
        F11 = np.array([eval_genlaguerre(n, 4, 4.0) for n in range(nrad)]) @ c.reshape(nrad, nt).sum(1)
    return 32 / (2 * l + 1) * e, F11

def explicit_E2(nrad=18, ny=14, nw=8):  # variables s, y = r12/s, w = (r1-r2)/r12
    y1, wy = gauss01(24)
    w1, ww = gauss01(24)
    y, w = [g.ravel() for g in np.meshgrid(y1, w1, indexing='ij')]
    wt = np.outer(wy, ww).ravel() * y
    f, fy, fw = [], [], []
    for m in range(ny):
        Y, dY = jac(m, 2, y)
        for k in range(nw):
            Lg = np.polynomial.Legendre.basis(2 * k)
            f.append(Y * Lg(w)); fy.append(dY * Lg(w)); fw.append(Y * Lg.deriv()(w))
    f, fy, fw = map(np.array, (f, fy, fw))
    p, q, h = -y * fy, fy - w * fw / y, fw / y
    m0, m1, m2 = wt * y * (1 - y*y*w*w), wt * y*y * (1 - w*w), wt * y * w * (1 - y*y)
    pq, hq = (p * m1) @ q.T, (h * m2) @ q.T
    add = (p*m0) @ p.T + (q*m0) @ q.T + (h*m0) @ h.T + pq + pq.T + hq + hq.T
    e, _ = minimise(nrad, (f*m0) @ f.T, (f*m0) @ p.T + (f*m1) @ q.T, add,
                    f @ (m0 / y), -E1 * (f @ m0), True)
    return 2 * e

# grid on r< < r> carrying exp(-2(r1+r2)) dr< dr>
zs, zw = roots_genlaguerre(70, 0)
sg = np.repeat(zs / 2, len(tg)); tt = np.tile(tg, len(zs))
rl, rg = sg * tt / (1 + tt), sg / (1 + tt)
gw = np.outer(zw / 2, tw).ravel() * sg / (1 + tt)**2
E1_num = 32 * np.sum(gw * rl**2 * rg)
assert abs(E1_num - E1) < 1e-11

def sum_over_states(l, n=30):
    z, w = roots_genlaguerre(n + 6, 2 * l)
    r = z / 2
    Lg = np.array([lag(k, 2*l + 2, z)[0] for k in range(n)])
    dL = np.array([lag(k, 2*l + 2, z)[1] for k in range(n)])
    w = w / 2**(2*l + 1)
    nrm = 1 / np.sqrt((Lg**2 * w * r*r).sum(1))[:, None]
    g, dg = nrm * r * Lg, nrm * ((l + 1 - r) * Lg + 2 * r * dL)
    h = 0.5 * (dg*w) @ dg.T + (g * w * (l*(l + 1) / (2*r*r) - 1/r)) @ g.T
    eps, C = eigh(h, (g*w) @ g.T)
    ul = nrm * np.array([eval_genlaguerre(k, 2*l + 2, 2*rl) for k in range(n)])
    ug = nrm * np.array([eval_genlaguerre(k, 2*l + 2, 2*rg) for k in range(n)])
    K = (ul * gw * 4 * rl**(2*l + 2) * rg) @ ug.T
    M = C.T @ (K + K.T) @ C
    return -np.sum(M**2 / (eps[:, None] + eps[None, :] + 1)) / (2*l + 1)

# cusp identity in Cartesian coordinates
X6 = sp.symbols('x1 y1 z1 x2 y2 z2')
r1s = sp.sqrt(sum(c**2 for c in X6[:3])); r2s = sp.sqrt(sum(c**2 for c in X6[3:]))
r12s = sp.sqrt(sum((X6[i] - X6[i + 3])**2 for i in range(3)))
phi = r12s * sp.exp(-r1s - r2s) / 2
lhs = (-sum(sp.diff(phi, c, 2) for c in X6) / 2 + (1 - 1/r1s - 1/r2s) * phi) * sp.exp(r1s + r2s)
cth = sum(X6[i] * X6[i + 3] for i in range(3)) / (r1s * r2s)
Us = (r1s + r2s) * (1 - cth) / (2 * r12s)
for pt in ([.3, -.5, .8, -.2, 1.1, .4], [.9, .1, .2, .8, .25, .1]):
    assert abs(sp.lambdify(X6, lhs + 1/r12s - Us)(*pt)) < 1e-11

def p_q(lam, s):
    p = (lam * np.sinh(s) + np.cosh(s)) / (lam**2 - 1)
    return p, p + 4 * np.sinh(s / 2)**2

# Legendre coefficients by numerical projection
xg, xw = np.polynomial.legendre.leggauss(200)
ra, rb = 1.3, 0.9
u12 = np.sqrt(ra*ra + rb*rb - 2*ra*rb*xg); t0 = rb / ra
for l in (1, 2, 7, 15):
    proj = lambda f: (l + .5) * np.sum(xw * f * eval_legendre(l, xg))
    p, q = p_q(l + .5, -np.log(t0))
    assert abs(proj(1/u12) - t0**l / ra) < 1e-12
    assert abs(proj(u12) + ra * t0**(l + 1) * p) < 1e-12
    assert abs(proj((ra + rb) * (1 - xg) / (2*u12)) + (1 + t0) * t0**l * q / 4) < 1e-12

def abc(l):
    lam = l + .5
    I = lambda f: quad(lambda u: np.exp(-2*u) * np.cosh(u/lam/2)**-6 * f(u/lam), 0, 60,
                       epsabs=0, epsrel=1e-12, limit=200)[0] / lam
    return (-15 / (64*lam) * I(lambda s: p_q(lam, s)[0]),
            45 / (256*lam) * I(lambda s: p_q(lam, s)[0] * p_q(lam, s)[1]),
            315 / (1024*lam*(lam**2 - 1.25)) * I(lambda s: p_q(lam, s)[1]**2 / np.cosh(s)))

for l in (1, 3, 10):  # one-dimensional integrals against 2D quadrature of the definitions
    wt = 32 / (2*l + 1) * gw * rl**2 * rg**2
    T1, T2 = rl**(l + 2) / rg**(l + 1) / (4*l + 6), -rl**l / rg**(l - 1) / (4*l - 2)
    F, v = T1 + T2, rl**l / rg**(l + 1)
    grad2 = (((l + 2)*T1 + l*T2) / rl)**2 + (((l + 1)*T1 + (l - 1)*T2) / rg)**2
    J = np.sum(wt * (2*F*v + .5 * (grad2 + l*(l + 1) * (rl**-2 + rg**-2) * F*F)))
    Ul = (1 + tt)/2 * (tt**l - l*tt**(l - 1)/(2*l - 1) - (l + 1)*tt**(l + 1)/(2*l + 3))
    cb = np.sum(wt * Ul**2 * 2 / ((l*(l + 1) - 1) * (rl**-2 + rg**-2)))
    a, b, c = abc(l)
    assert abs(np.sum(wt*F*v)/a - 1) < 1e-9 and abs(J/(a + b) - 1) < 1e-9 and abs(cb/c - 1) < 1e-8

# large-lam series, e = 1/lam, s = e u
e, u, s = sp.symbols('e u s')
tay = lambda f: sp.series(f, s, 0, 8).removeO().subs(s, e*u)
sech6 = tay(sp.cosh(s/2)**-6)
ps = sp.expand(e**2 * (tay(sp.sinh(s))/e + tay(sp.cosh(s))) * (1 + e**2 + e**4))
qs = sp.expand(ps + 2*tay(sp.cosh(s)) - 2)
def coef(expr, k):
    po = sp.Poly(sp.expand(expr).coeff(e, k), u)
    return sum(c * sp.factorial(n) / 2**(n + 1) for (n,), c in po.terms())
aser = -sp.Rational(15, 64) * e**2 * sech6 * ps
bser = sp.Rational(45, 256) * e**2 * sech6 * ps * qs
a4, a6, b6 = coef(aser, 4), coef(aser, 6), coef(bser, 6)
c8 = coef(sp.Rational(315, 1024) * e**4 * qs**2, 8)
assert all(coef(aser + bser, k) == 0 for k in (3, 5, 7)) and coef(bser, 4) == 0
C4, C6 = float(a4), float(a6 + b6)
assert a4 == -sp.Rational(45, 256) and a6 + b6 == sp.Rational(225, 1024)
assert abs(abc(200)[2] * 200.5**8 / float(c8) - 1) < 1e-3
coal = -6 * np.pi**2 * quad(lambda r: r**5 * np.exp(-4*r) / np.pi**2, 0, 40)[0]
assert abs(coal - C4) < 1e-10

res = [partial_wave(l) for l in range(LMAX + 1)]
El = np.array([r[0] for r in res]); lam = np.arange(LMAX + 1) + .5
for l in (0, 1, LMAX):
    assert abs(partial_wave(l, 22, 18)[0] / El[l] - 1) < 1e-7
sos = {l: sum_over_states(l) for l in (1, 2)}
assert 0 < 1 - sos[1]/El[1] < 1e-3 and 0 < 1 - sos[2]/El[2] < 5e-3
ABC = {l: abc(l) for l in range(1, LMAX + 1)}
for l, (a, b, c) in ABC.items():
    assert a + b - c < El[l] < a + b
sel = slice(12, None)
fit = lambda pw: np.linalg.lstsq(np.array([(12/lam[sel])**k for k in pw]).T,
                                 El[sel] * lam[sel]**4, rcond=None)[0] * 12.0**np.array(pw)
even, odd = fit([0, 2, 4, 6]), fit([0, 1, 2, 4, 6])
assert abs(even[0] - C4) < 2e-6 and abs(even[1] - C6) < 2e-3
assert abs(odd[1]) < 1e-3 and abs(odd[0] - C4) < 1e-4
dev = {l: res[l][1] / (-0.5 * p_q(l + .5, 0.0)[0]) - 1 for l in (12, 24)}
assert abs(dev[24]) < 1e-2 and abs(dev[24]/dev[12] / (12.5/24.5)**2 - 1) < 0.2

E2 = explicit_E2()
EL = np.cumsum(El)
T3, T5 = a4/3, -a4/6 + (a6 + b6)/5
tail2 = lambda L: float(T3) / (L + 1)**3 + float(T5) / (L + 1)**5
two = lambda L, X: (X**3 * EL[L] - (X - 1)**3 * EL[L - 1]) / (X**3 - (X - 1)**3)
assert abs(EL[LMAX] + tail2(LMAX) - E2) < 2e-8
for L in range(4, 11):
    assert abs(E2 - EL[L] - tail2(L)) * (L + 1)**7 < 0.5
rX = (two(10, 11) - E2) * 10.5**5 / (2 * float(T5) / 3)
rL = (two(24, 24) - E2) * 24.5**4 / (-float(T3))
assert abs(rX - 1) < 0.1 and abs(rL - 1) < 0.05
Lneed = min(L for L in range(LMAX + 1) if (EL[L] - E2) * MEV < 1)
Xest = (-float(T3) * MEV)**(1/3)
assert Lneed + 1 == int(np.ceil(Xest))
rpk = minimize_scalar(lambda r: -r**5 * np.exp(-4*r), bounds=(.1, 5), method='bounded',
                      options={'xatol': 1e-9}).x

print(f"hartree = {EV:.6f} eV, bohr = {A0:.6f} angstrom, E1 quadrature = {E1_num:.10f} hartree")
print(f"series (hartree): a4 = {a4}, a6 = {a6}, b6 = {b6}, a6+b6 = {a6+b6}, cbar8 = {c8}")
print(f"tail coefficients (hartree): X^-3: {T3}, X^-5: {T5}, two-point error: {2*T5/3}")
print(f"lam^-4 coefficient = {C4:.8f} hartree = {C4*EV:.5f} eV")
print(f"lam^-6 coefficient = {C6*EV:.5f} eV; X^-3: {float(T3)*EV:.5f} eV; X^-5: {float(T5)*EV:.5f} eV")
print(f"free fit l=12..24 (hartree): c4 = {even[0]:.7f}, c6 = {even[1]:.5f}, c8 = {even[2]:.3f}")
print(f"fit with odd term (hartree): lam^-5 coefficient = {odd[1]:.1e}")
print(f"F_l(1,1)/(w_l/2) - 1: l=12: {dev[12]:.3e}, l=24: {dev[24]:.3e}")
print(f"sum over states, 30 orbitals: E_1 = {sos[1]*MEV:.3f} meV, E_2 = {sos[2]*MEV:.3f} meV")
print(f"E_0 = {El[0]*MEV:.4f} meV")
print("l, E_l, one-term law, two-term law (meV), E_l/one-term")
for l in (1, 2, 3, 4, 5, 6, 10, 16, 24):
    o = C4 / lam[l]**4
    print(f"{l:2d} {El[l]*MEV:.6g} {o*MEV:.6g} {(o + C6/lam[l]**6)*MEV:.6g} {El[l]/o:.5f}")
print("l, a_l, b_l, c_l = a+b-E_l, cbar_l (meV)")
for l in (1, 2, 4, 10, 24):
    a, b, c = ABC[l]
    print(f"{l:2d} {a*MEV:.6g} {b*MEV:.5g} {(a + b - El[l])*MEV:.4g} {c*MEV:.4g}")
print(f"E2 explicit basis = {E2*EV:.7f} eV = {E2:.9f} hartree")
print(f"E2(24) + two-term tail = {(EL[LMAX] + tail2(LMAX))*EV:.7f} eV")
print(f"E2(3) = {EL[3]*EV:.6f} eV, E2(4) = {EL[4]*EV:.6f} eV")
print(f"L=4 truncation error = {(EL[4] - E2)*MEV:.4f} meV, predicted one-term {-float(T3)/125*MEV:.4f} meV")
for name, val in (("one-point X^-3", EL[4] + float(T3)/125), ("one-point two-term", EL[4] + tail2(4)),
                  ("two-point X=L+1", two(4, 5)), ("two-point X=L", two(4, 4))):
    print(f"L=4 {name}: {val*EV:.6f} eV, error {(val - E2)*MEV:.4f} meV")
print(f"predicted errors L=4: X=L+1 {2*float(T5)/3/4.5**5*MEV:.4f} meV, X=L {-float(T3)/4.5**4*MEV:.4f} meV")
print(f"actual/predicted error: X=L+1 at L=10: {rX:.4f}, X=L at L=24: {rL:.4f}")
print(f"1 meV needs L+1 >= {Xest:.2f}; L = {Lneed}, error {(EL[Lneed] - E2)*MEV:.4f} meV")
Etot = -4 + 2 * E1_num + E2
print(f"He: Z^2 E0 = {-4*EV:.4f} eV, Z E1 = {2*E1_num*EV:.4f} eV")
print(f"He through second order = {Etot*EV:.4f} eV = {Etot:.6f} hartree")
print(f"peak of r^5 |Psi0(r,r)|^2 for Z=2 at r = {rpk/2*A0:.4f} angstrom")
print("all assertions hold")
```

Running it gives:

```
hartree = 27.211386 eV, bohr = 0.529177 angstrom, E1 quadrature = 0.6250000000 hartree
series (hartree): a4 = -45/256, a6 = -225/2048, b6 = 675/2048, a6+b6 = 225/1024, cbar8 = 4095/4096
tail coefficients (hartree): X^-3: -15/256, X^-5: 75/1024, two-point error: 25/512
lam^-4 coefficient = -0.17578125 hartree = -4.78325 eV
lam^-6 coefficient = 5.97906 eV; X^-3: -1.59442 eV; X^-5: 1.99302 eV
free fit l=12..24 (hartree): c4 = -0.1757812, c6 = 0.21972, c8 = -0.823
fit with odd term (hartree): lam^-5 coefficient = 2.4e-06
F_l(1,1)/(w_l/2) - 1: l=12: -6.399e-03, l=24: -1.666e-03
sum over states, 30 orbitals: E_1 = -720.851 meV, E_2 = -106.107 meV
E_0 = -3410.5073 meV
l, E_l, one-term law, two-term law (meV), E_l/one-term
 1 -720.97 -944.84 -419.929 0.76306
 2 -106.291 -122.451 -97.961 0.86803
 3 -29.3265 -31.8751 -28.6225 0.92005
 4 -11.0505 -11.6647 -10.9446 0.94735
 5 -5.03398 -5.22724 -5.01124 0.96303
 6 -2.60656 -2.6796 -2.60032 0.97274
10 -0.389202 -0.393519 -0.389058 0.98903
16 -0.0642415 -0.0645338 -0.0642375 0.99547
24 -0.0132483 -0.0132757 -0.0132481 0.99793
l, a_l, b_l, c_l = a+b-E_l, cbar_l (meV)
 1 -1503.87 1849.9 1067 3133
 2 -138.349 45.176 13.12 19.71
 4 -12.0561 1.1378 0.1322 0.1582
10 -0.395786 0.0067508 0.0001676 0.0001823
24 -0.0132896 4.1534e-05 1.961e-07 2.091e-07
E2 explicit basis = -4.2903221 eV = -0.157666429 hartree
E2(24) + two-term tail = -4.2903221 eV
E2(3) = -4.267095 eV, E2(4) = -4.278146 eV
L=4 truncation error = 12.1764 meV, predicted one-term 12.7553 meV
L=4 one-point X^-3: -4.290901 eV, error -0.5789 meV
L=4 one-point two-term: -4.290263 eV, error 0.0588 meV
L=4 two-point X=L+1: -4.289740 eV, error 0.5824 meV
L=4 two-point X=L: -4.286210 eV, error 4.1125 meV
predicted errors L=4: X=L+1 0.7200 meV, X=L 3.8882 meV
actual/predicted error: X=L+1 at L=10: 0.9569, X=L at L=24: 1.0302
1 meV needs L+1 >= 11.68; L = 11, error 0.9148 meV
He: Z^2 E0 = -108.8455 eV, Z E1 = 34.0142 eV
He through second order = -79.1216 eV = -2.907666 hartree
peak of r^5 |Psi0(r,r)|^2 for Z=2 at r = 0.3307 angstrom
all assertions hold
```
